ZERO MODES OF DILUTED GRAPHENE WHEN SECOND-NEIGHBOUR HOPPING IS ADMITTED

1. Model and conventions

– Honeycomb lattice, one orbital per site, on-site energy 0, sublattices A and B.
– N cells on a torus with at least 4 cells along each lattice vector.
– N_v sites of B are removed; A stays complete. Vacancy fraction: 1 percent of the B sites.
– Nearest-neighbour matrix element −t, with t > 0.
– M₀: the N × N matrix with entry 1 where an A site and a B site are neighbours on the full lattice. M: the same matrix without the columns of the vacancies.
– The torus is chosen so that M₀ is invertible.

2. The result and its assumption

Assumption: every hop joins A to B. Then H = −tK, with

K = ( 0   M )
    ( Mᵀ  0 )

For amplitudes a on A and b on B:

−tMb = Ea,   −tMᵀa = Eb.

– (a, b) → (a, −b) turns E into −E: the spectrum is symmetric.
– At E = 0 with b = 0 there remains Mᵀa = 0: N − N_v equations for N unknowns, hence at least N_v solutions, all on A.
– The same count on any cluster gives at least |N_A − N_B| zero modes on its majority sublattice.
– Here the number is N_v: M₀ is invertible, so the columns of M are independent.
– Share of all states: 0.503 percent, a delta peak at E = 0.

The assumption enters through the two zero blocks of K. A hop within a sublattice fills them.

3. Dropping it

Add a matrix element −t′ between second neighbours, t′ > 0. Premise: it also survives between two A sites that face each other across a vacancy.

On the full lattice each A site has 3 B neighbours, and two second-neighbour A sites share one B site. The second-neighbour matrix on A is therefore M₀M₀ᵀ − 3.

Let w_v be the vector with entry 1 on the three A neighbours of vacancy v. Splitting off the vacancy columns:

M₀M₀ᵀ = MMᵀ + W,   W = Σ_v w_v w_vᵀ.

On B the shared sites belong to A and are all present, so the matrix there is MᵀM − 3. Together:

H = −tK − t′(K² − 3) − t′W,   W acting on A.

Reading the terms:
– K² gives 0 on a zero mode. The middle term moves all zero modes together to 3t′.
– W alone can split them. Without the hops across the vacancies and the diagonal part of W, the modes would stay degenerate at 3t′.

4. First-order splitting

Take a zero mode a and set c_v = w_vᵀa. The vector M₀ᵀa vanishes on every B site present and equals c_v on vacancy v. Inverting M₀ᵀ:

aᵀa = cᵀgc,   aᵀWa = cᵀc,

where g is the block of (M₀ᵀM₀)⁻¹ belonging to the vacancies. The stationary values of cᵀc / cᵀgc are 1/γ, with γ an eigenvalue of g. Degenerate perturbation theory then gives

E = 3t′ − t′/γ.

Plane waves diagonalise M₀ᵀM₀. With phases θ₁, θ₂ along the two lattice vectors,

F = |1 + exp(iθ₁) + exp(iθ₂)|² = 3 + 2cos θ₁ + 2cos θ₂ + 2cos(θ₁ − θ₂),

g(d) = (1/N) Σ_θ cos(d₁θ₁ + d₂θ₂)/F,

for two vacancies separated by d₁, d₂ lattice vectors.

The second order in t′ vanishes. The states of K at +κ and −κ have the same A part, W sees that part alone, and the energy denominators are opposite.

5. Size at 1 percent: regular array

Assumed model parameters: t = 3 eV, t′ = 0.3 eV. Common shift: 3t′ = 0.900 eV. All shifts below are measured downwards from there.

One vacancy per 10 × 10 cells, periodic boundary:

γ = 1.01,   t′/γ = 296 meV.

The shift lies within a tenth of t′ itself.

Check to all orders in t′. Removing site v from the full lattice, with Hamiltonian H₀, requires a state with zero amplitude at v, driven from v alone: [(E − H₀)⁻¹]_vv = 0. H₀ has the levels 3t′ − t′F ± t√F, each with half its weight on B. With e = E − 3t′:

Σ_θ (e + t′F) / [(e + t′F)² − t²F] = 0.

Expanding for small e and t′ gives e = −t′/γ again. The numerical root is e = −295 meV, within 1 percent of first order.

Infinite array: cell-to-cell Bloch phases φ₁, φ₂ turn the sum over θ into one over θᵢ = (φᵢ + 2πmᵢ)/10, with mᵢ integers.
– At φ₁ = 2π/3, φ₂ = −2π/3 one term has θ₁ = 2π/3, θ₂ = −2π/3, where F = 0. There γ diverges and the first-order shift goes to 0.
– At φ = 0 it is the value above.
– To first order, the level has become a band at least 296 meV wide. The shift is an analytic, non-constant function of the phases away from the points where F = 0, so no finite share of the band sits at one energy. To first order, the delta peak of this array is gone.

6. Size at 1 percent: irregular placement

Torus of 20 × 20 cells with 4 vacancies. Irregular positions, in lattice vectors, chosen as an example: (0, 0), (3, 1), (−8, 6), (5, −7). The regular array on the same torus serves for comparison.

First-order shifts t′/γ in meV:

Regular:    209, 209, 209, 296; mean 231
Irregular:  282, 266, 217, 172; mean 234

Both rows have the same sublattice imbalance and the same number of modes, 4, at E = 0 when t′ = 0. With t′ present, the energies depend on where the vacancies sit, through g.

7. Summary

– Counting by imbalance holds when every hop joins A to B.
– Second-neighbour hopping moves the modes to 3t′ − t′/γ in first order.
– In the regular model array at 1 percent, the common shift is 0.900 eV and, to first order, the band is at least 296 meV wide.